# Why graphene's quantum capacitance is not charge divided by channel potential: a program that tests the result

```python
"""
Result under test: for zero-temperature graphene the quotient Q/phi is half
the differential quantum capacitance dQ/dphi, and the differential value is
the one that belongs in 1/C = 1/C_ox + 1/C_q for C = dQ/dV.

Symbols: mu = Fermi energy from the Dirac point (eV), phi = mu/e (V),
n = carrier density (1/nm^2), Q = e n, V = gate voltage from neutrality,
C_ox = capacitance of the insulating stack, hv = hbar times Dirac velocity.
Internal units: eV, V, nm and elementary charge, so capacitance per area is
in e/(V nm^2). Printed capacitances are in uF/cm^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

charge = const.e
velocity = 1.0e6
hv = const.hbar * velocity / charge * 1e9
eps0 = const.epsilon_0 / charge * 1e-9
to_uF = charge * 1e14 * 1e6
kT = const.k * 300.0 / charge
cone = np.pi * hv**2

# Rough stack parameters: thickness in nm and relative permittivity.
d_hf, k_hf = 5.0, 20.0
d_al, k_al = 1.0, 8.0
d_gap = 0.1
k_sio2 = 3.9


def stack_capacitance(gap):
    return eps0 / (d_hf / k_hf + d_al / k_al + gap)


c_ox = stack_capacitance(d_gap)
eot = k_sio2 * eps0 / c_ox


def series(c1, c2):
    return c1 * c2 / (c1 + c2)


def analytic_state(V, cox=c_ox):
    a = 1.0 / (cone * cox)
    root = np.sqrt(1.0 + 4.0 * a * V)
    mu = (root - 1.0) / (2.0 * a)
    return mu, mu**2 / cone, cox * (1.0 - 1.0 / root)


mu_ex, n_ex, c_ex = analytic_state(0.5)
cq_ex = 2.0 * mu_ex / cone
cr_ex = n_ex / mu_ex


# Explicit counting of plane-wave states in a periodic square box.
def box_density(dispersion, mu, length, degeneracy):
    half = 450
    index = np.arange(-half, half + 1)
    k = 2 * np.pi / length * np.hypot(index[:, None], index[None, :])
    assert mu < dispersion(2 * np.pi / length * half)
    return degeneracy * np.count_nonzero(dispersion(k) < mu) / length**2


def counted_pair(dispersion, mu, length, degeneracy):
    n_mid = box_density(dispersion, mu, length, degeneracy)
    n_up = box_density(dispersion, 1.05 * mu, length, degeneracy)
    n_down = box_density(dispersion, 0.95 * mu, length, degeneracy)
    return n_mid, (n_up - n_down) / (0.1 * mu)


def dirac(k):
    return hv * k


n_count, slope_count = counted_pair(dirac, mu_ex, 7000.0, 4)
half_count = n_count / mu_ex / slope_count
assert abs(n_count / n_ex - 1) < 2e-3
assert abs(slope_count / cq_ex - 1) < 5e-3
assert abs(half_count - 0.5) < 3e-3
n_start = box_density(dirac, mu_ex / 2, 7000.0, 4)
secant_count = (n_count - n_start) / (mu_ex / 2) / slope_count
assert abs(secant_count - 0.75) < 5e-3

mass_factor = const.hbar**2 / (2 * 0.2 * const.m_e) / charge * 1e18


def parabola(k):
    return mass_factor * k**2


n_par, slope_par = counted_pair(parabola, 0.1, 3000.0, 2)
parabolic_count = n_par / 0.1 / slope_par
assert abs(parabolic_count - 1.0) < 1e-2


# Honeycomb tight binding: density from the area inside an energy contour.
a_cc = 0.142
hopping = 2 * hv / (3 * a_cc)
bonds = a_cc * np.array([[0, 1], [np.sqrt(3) / 2, -0.5],
                         [-np.sqrt(3) / 2, -0.5]])
K_point = np.array([4 * np.pi / (3 * np.sqrt(3) * a_cc), 0.0])


def lattice_density(mu, angles=48):
    radii = []
    for angle in 2 * np.pi * np.arange(angles) / angles:
        direction = np.array([np.cos(angle), np.sin(angle)])

        def mismatch(q):
            phase = bonds @ (K_point + q * direction)
            return hopping * abs(np.exp(1j * phase).sum()) - mu

        radii.append(brentq(mismatch, 0.0, 1.5 * mu / hv, xtol=1e-13))
    area = np.pi * np.mean(np.square(radii))
    return 4 * area / (2 * np.pi)**2


assert abs(lattice_density(0.02) / (0.02**2 / cone) - 1) < 1e-3
step = 0.01
lattice_slope = (lattice_density(mu_ex + step)
                 - lattice_density(mu_ex - step)) / (2 * step)
lattice_ratio = lattice_density(mu_ex) / mu_ex / lattice_slope
assert abs(lattice_ratio - 0.5) < 0.01


# Equilibrium charge from the energy minimum, with no capacitance formula
# for the channel: band energy + field energy - work done by the source.
def minimum_density(V):
    def energy(n):
        k_fermi = np.sqrt(np.pi * n)
        band = quad(lambda k: 4 * k / (2 * np.pi) * hv * k, 0, k_fermi)[0]
        return band + n**2 / (2 * c_ox) - n * V

    found = minimize_scalar(energy, bounds=(1e-9, c_ox * V),
                            method="bounded", options={"xatol": 1e-12})
    assert found.success
    return found.x


# Finite-temperature net electron density by integration over both bands.
def thermal_density(mu):
    def integrand(E):
        return 2 * E / cone * (expit((mu - E) / kT) - expit((-mu - E) / kT))

    return quad(integrand, 0, mu + 40 * kT, points=[mu],
                epsabs=1e-13, epsrel=1e-10, limit=200)[0]


def thermal_cq(mu):
    return 2 * kT / cone * np.log(2 + 2 * np.cosh(mu / kT))


def thermal_mu(V):
    return brentq(lambda m: m + thermal_density(m) / c_ox - V,
                  1e-9, V, xtol=1e-13)


voltages = (0.1, 0.5, 1.0)
rows = []
for V in voltages:
    mu, n, c_true = analytic_state(V)
    cq, cr = 2 * mu / cone, n / mu
    c_wrong = series(c_ox, cr)
    dV = 0.02 * V
    n_min = minimum_density(V)
    c_num = (minimum_density(V + dV) - minimum_density(V - dV)) / (2 * dV)
    assert abs(n_min / n - 1) < 1e-5
    assert abs(c_num / c_true - 1) < 1e-3
    assert abs(c_num / series(c_ox, cq) - 1) < 1e-3
    assert abs(n_min / V / c_wrong - 1) < 1e-5
    assert abs(c_wrong / c_num - (c_ox + cq) / (2 * c_ox + cq)) < 1e-3
    assert c_wrong < 0.95 * c_num
    # Thickness inferred when the quotient is wrongly subtracted.
    false_eot = k_sio2 * eps0 * (1 / c_num - 1 / cr)
    assert abs(false_eot - (eot - k_sio2 * eps0 / cq)) < 0.01
    mu_hot = thermal_mu(V)
    c_hot = (thermal_density(thermal_mu(V + dV))
             - thermal_density(thermal_mu(V - dV))) / (2 * dV)
    assert abs(c_hot / series(c_ox, thermal_cq(mu_hot)) - 1) < 1e-3
    hot_ratio = thermal_density(mu_hot) / mu_hot / thermal_cq(mu_hot)
    rows.append((V, mu, n, cq, cr, c_true, c_wrong, false_eot,
                 c_hot, hot_ratio))

# Thermal slope, averaging identity and the limit near neutrality.
h = 1e-3
hot_slope = (thermal_density(mu_ex + h) - thermal_density(mu_ex - h)) / (2*h)
assert abs(hot_slope / thermal_cq(mu_ex) - 1) < 1e-4
path_mean = quad(thermal_cq, 0, mu_ex)[0] / mu_ex
assert abs(path_mean / (thermal_density(mu_ex) / mu_ex) - 1) < 1e-6
mu_small = 0.05 * kT
neutral_ratio = thermal_density(mu_small) / mu_small / thermal_cq(mu_small)
assert abs(neutral_ratio - 1) < 1e-3

# Long-range puddles: Gaussian spread of the local Fermi energy.
sigma = 0.05
x = np.linspace(-8, 8, 8001)
weight = np.exp(-x**2 / 2)
weight /= weight.sum()
local_mu = mu_ex + sigma * x
puddle_n = np.sum(weight * local_mu * abs(local_mu)) / cone
puddle_cq = np.sum(weight * 2 * abs(local_mu)) / cone
puddle_ratio = puddle_n / mu_ex / puddle_cq

# Exchange: coefficient of the logarithm in the Dirac self-energy, from the
# angular integral at momentum q much larger than the external momentum 1.
q = 100.0
angular = quad(lambda t: np.cos(t) / np.sqrt(1 + q*q - 2*q*np.cos(t)),
               0, 2 * np.pi, epsabs=1e-13)[0]
log_coefficient = q**2 * angular / (4 * np.pi)
assert abs(log_coefficient - 0.25) < 1e-3
k_environment = (k_al + k_sio2) / 2
coupling = 1 / (4 * np.pi * eps0 * k_environment * hv)
exchange_ratio = 0.5 * (1 - log_coefficient * coupling)

# Other limits of the example, all with rough input values.
c_gap = analytic_state(0.5, stack_capacitance(0.2))[2]
trap_density = 1e12
c_trap = trap_density * 1e-14
field_hf = 10 * n_ex / (eps0 * k_hf)
field_al = 10 * n_ex / (eps0 * k_al)
barrier, tunnel_mass, attempt_rate, frequency = 2.0, 0.15, 1e15, 1e6
decay = np.sqrt(2 * tunnel_mass * const.m_e * (barrier - 0.5) * charge)
decay = decay / const.hbar * 1e-9
transmission = np.exp(-2 * decay * (d_hf + d_al))
leak = n_ex * attempt_rate * transmission
leak_current = leak * charge * 1e14
leak_ratio = leak / 0.5 / (2 * np.pi * frequency * c_ex)

print(f"Dirac velocity (rough) = {velocity:.2e} m/s")
print(f"hbar*v = {hv:.4f} eV nm")
print(f"HfO2: {d_hf:.1f} nm, permittivity {k_hf:.0f}")
print(f"Al2O3: {d_al:.1f} nm, permittivity {k_al:.0f}")
print(f"effective vacuum gap = {d_gap:.1f} nm")
print(f"C_ox = {c_ox*to_uF:.3f} uF/cm2")
print(f"true equivalent oxide thickness = {eot:.3f} nm")
for (V, mu, n, cq, cr, c, cw, fe, ch, hr) in rows:
    print(f"--- V = {V:.1f} V, zero temperature unless marked")
    print(f"mu = {mu:.4f} eV, n = {n*1e14:.3e} cm^-2")
    print(f"Q = {n*to_uF:.4f} uC/cm2, Q/C_ox = {n/c_ox:.4f} V")
    print(f"dQ/dphi = {cq*to_uF:.3f}, Q/phi = {cr*to_uF:.3f} uF/cm2")
    print(f"C correct = {c*to_uF:.3f}, C wrong = {cw*to_uF:.3f} uF/cm2")
    print(f"wrong/correct = {cw/c:.3f}")
    print(f"apparent oxide thickness, wrong method = {fe:.3f} nm")
    print(f"300 K: C = {ch*to_uF:.3f} uF/cm2, quotient/slope = {hr:.3f}")
print("--- quotient/slope from explicit state counting")
print(f"graphene from neutrality = {half_count:.4f}")
print(f"graphene counted from mu/2 = {secant_count:.4f}")
print(f"parabolic 2D band from edge = {parabolic_count:.4f}")
print("--- neglected effects at V = 0.5 V")
print(f"kT at 300 K = {kT:.5f} eV")
print(f"300 K, mu = 0.05 kT: quotient/slope = {neutral_ratio:.4f}")
print(f"tight-binding quotient/slope = {lattice_ratio:.4f}")
print(f"puddles {sigma:.2f} eV: quotient/slope = {puddle_ratio:.3f}")
print(f"exchange estimate: quotient/slope = {exchange_ratio:.3f}")
print(f"gap 0.2 nm instead: C = {c_gap*to_uF:.3f} uF/cm2")
print(f"traps {trap_density:.0e} /(eV cm2): {c_trap*to_uF:.3f} uF/cm2")
print(f"field HfO2 = {field_hf:.3f}, Al2O3 = {field_al:.3f} MV/cm")
print(f"tunnel barrier {barrier:.1f} eV, mass {tunnel_mass:.2f} m_e")
print(f"attempt rate = {attempt_rate:.0e} 1/s")
print(f"direct tunnelling estimate = {leak_current:.1e} A/cm2")
print(f"leak/capacitive admittance at 1 MHz = {leak_ratio:.1e}")
print("tests ok")
```

Running it gives:

```
Dirac velocity (rough) = 1.00e+06 m/s
hbar*v = 0.6582 eV nm
HfO2: 5.0 nm, permittivity 20
Al2O3: 1.0 nm, permittivity 8
effective vacuum gap = 0.1 nm
C_ox = 1.864 uF/cm2
true equivalent oxide thickness = 1.853 nm
--- V = 0.1 V, zero temperature unless marked
mu = 0.0695 eV, n = 3.549e+11 cm^-2
Q = 0.0569 uC/cm2, Q/C_ox = 0.0305 V
dQ/dphi = 1.636, Q/phi = 0.818 uF/cm2
C correct = 0.871, C wrong = 0.569 uF/cm2
wrong/correct = 0.653
apparent oxide thickness, wrong method = -0.258 nm
300 K: C = 0.855 uF/cm2, quotient/slope = 0.701
--- V = 0.5 V, zero temperature unless marked
mu = 0.2131 eV, n = 3.338e+12 cm^-2
Q = 0.5347 uC/cm2, Q/C_ox = 0.2869 V
dQ/dphi = 5.018, Q/phi = 2.509 uF/cm2
C correct = 1.359, C wrong = 1.069 uF/cm2
wrong/correct = 0.787
apparent oxide thickness, wrong method = 1.164 nm
300 K: C = 1.353 uF/cm2, quotient/slope = 0.525
--- V = 1.0 V, zero temperature unless marked
mu = 0.3266 eV, n = 7.835e+12 cm^-2
Q = 1.2553 uC/cm2, Q/C_ox = 0.6734 V
dQ/dphi = 7.688, Q/phi = 3.844 uF/cm2
C correct = 1.500, C wrong = 1.255 uF/cm2
wrong/correct = 0.837
apparent oxide thickness, wrong method = 1.403 nm
300 K: C = 1.498 uF/cm2, quotient/slope = 0.510
--- quotient/slope from explicit state counting
graphene from neutrality = 0.5006
graphene counted from mu/2 = 0.7508
parabolic 2D band from edge = 0.9991
--- neglected effects at V = 0.5 V
kT at 300 K = 0.02585 eV
300 K, mu = 0.05 kT: quotient/slope = 0.9997
tight-binding quotient/slope = 0.4996
puddles 0.05 eV: quotient/slope = 0.528
exchange estimate: quotient/slope = 0.454
gap 0.2 nm instead: C = 1.158 uF/cm2
traps 1e+12 /(eV cm2): 0.160 uF/cm2
field HfO2 = 0.302, Al2O3 = 0.755 MV/cm
tunnel barrier 2.0 eV, mass 0.15 m_e
attempt rate = 1e+15 1/s
direct tunnelling estimate = 1.2e-04 A/cm2
leak/capacitive admittance at 1 MHz = 2.7e-05
tests ok
```
